# Hall density of thin films with a conducting surface layer

**The argument under review**

Five n-type oxide films, identical except for thickness, are measured in a Hall bar at 300 K. The argument divides each Hall sheet density $n_H$ by the film thickness $d$:

| $d$ (nm) | $n_H$ ($10^{12}$ cm⁻²) | $n_H/d$ ($10^{17}$ cm⁻³) |
|---|---|---|
| 50 | 8.89 | 17.8 |
| 100 | 9.14 | 9.14 |
| 200 | 10.52 | 5.26 |
| 400 | 14.10 | 3.52 |
| 800 | 21.84 | 2.73 |

It concludes that the electron density inside the film rises more than sixfold as the film is thinned, and proposes that thin films contain more donors. A fallback is offered in case the surface conducts: draw a straight line through $n_H$ against $d$, and read the interior density from its slope and the surface density from its intercept.

Does either procedure give the density inside the film? The data can settle this, because they were computed for model films whose contents are known. I first work out what a Hall measurement returns when two layers conduct side by side.

**What the Hall bar measures**

Let the interior have electron density $n_b$ and mobility $\mu_b$, both uniform. Let an accumulation layer at the surface add a sheet density $N_s$ of mobility $\mu_s$. For now the layer is thin compared with $d$, is in ohmic contact with the interior, and has properties independent of $d$. The interior then holds the sheet density $n_b d$.

Take the current along $x$, the width of the bar along $y$ and the magnetic field $B$ along $z$. With one relaxation time per layer, the steady drift velocity of electrons of charge $-e$ obeys $\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B)$, or

$$v_x=-\mu(E_x+v_yB),\qquad v_y=-\mu(E_y-v_xB).$$

For $\mu B\ll1$ it suffices to insert the zero-field velocities into the magnetic terms:

$$v_x=-\mu E_x+\mu^2BE_y,\qquad v_y=-\mu E_y-\mu^2BE_x .$$

A layer of sheet density $N$ carries the sheet current $\mathbf K=-eN\mathbf v$, so

$$K_x=eN\mu E_x-eN\mu^2BE_y,\qquad K_y=eN\mu E_y+eN\mu^2BE_x .$$

The layers share the same in-plane field. In the steady state $\nabla\times\mathbf E=0$, which gives $\partial_zE_y=\partial_yE_z$. Away from the edges of a wide bar nothing depends on $y$, so $E_y$ does not depend on depth. The same reasoning along the bar applies to $E_x$.

No current leaves through the sides, so the total transverse current vanishes. Summing $K_y$ over the layers and setting the sum to zero gives

$$E_y=-\mu_HBE_x,\qquad \mu_H=\frac{\sum N\mu^2}{\sum N\mu}.$$

In $K_x$ the term with $E_y$ is now of order $B^2$ and is dropped. The sheet conductance is therefore $G=e\sum N\mu$. The Hall sheet density is defined by $|E_y|/\sum K_x=B/(en_H)$, hence

$$n_H=\frac{G}{e\mu_H}=\frac{(\sum N\mu)^2}{\sum N\mu^2}
=\frac{(n_bd\mu_b+N_s\mu_s)^2}{n_bd\mu_b^2+N_s\mu_s^2}. \tag{1}$$

This is a mobility-weighted density, not a count of electrons. The Cauchy–Schwarz inequality, $(\sum N\mu)^2\le\sum N\,\sum N\mu^2$, shows that $n_H$ cannot exceed the total sheet density, and equals it when all mobilities are the same.

Only the total transverse current is zero. Inserting $E_y$ into $K_y$ for one layer leaves

$$K_y=eN\mu(\mu-\mu_H)BE_x,$$

so the faster layer carries transverse current one way and the slower layer returns it; the loop closes near the edges. I tested this by solving for the potential in the cross-section of a bar 2 µm wide, with a 100 nm interior and the surface charge in a 10 nm slab. At mid-width every depth showed the same transverse field, corresponding to $\mu_H=87.5$ cm²/Vs, as the sums predict. At 0.5 T the current circulating in each layer is $1.2\times10^{-3}$ of the longitudinal current.

**Why dividing by thickness fails**

The model films have $n_b=2\times10^{17}$ cm⁻³, $\mu_b=150$ cm²/Vs, $N_s=10^{13}$ cm⁻² and $\mu_s=50$ cm²/Vs. The interior density is the same in all five, so the inferred rise is an artefact of the division. For the 100 nm film the interior holds $n_bd=2\times10^{12}$ cm⁻², a fifth of the surface charge. Then, in units of 1/(V s) and cm²/(V s)²,

$$\sum N\mu=3\times10^{14}+5\times10^{14}=8\times10^{14},$$

$$\sum N\mu^2=4.5\times10^{16}+2.5\times10^{16}=7\times10^{16},$$

and $n_H=(8\times10^{14})^2/(7\times10^{16})=9.14\times10^{12}$ cm⁻². Division by $10^{-5}$ cm gives 4.6 times the true interior density. At 50 nm the factor is 8.9, and at 800 nm it is still 1.37. With the surface layer removed from the model, the division returns $n_b$ at every thickness.

To see how the error depends on thickness, set $r=\mu_s/\mu_b$ and divide numerator and denominator of (1) by $\mu_b^2$:

$$n_H=\frac{(n_bd+N_sr)^2}{n_bd+N_sr^2}.$$

Define $D=n_bd+N_sr^2$ and $Q=N_sr(1-r)$. Since $n_bd+N_sr=D+Q$,

$$n_H=\frac{(D+Q)^2}{D}=D+2Q+\frac{Q^2}{D}.$$

Here $D+2Q=n_bd+N_sr^2+2N_sr-2N_sr^2=n_bd+N_sr(2-r)$, so

$$n_H=n_bd+N_sr(2-r)+\frac{N_s^2r^2(1-r)^2}{n_bd+N_sr^2}. \tag{2}$$

In thick films the last term dies out, and $n_H/d$ exceeds $n_b$ by $N_sr(2-r)/d$. This falls only as $1/d$. In the example $r=1/3$ and $N_sr(2-r)=0.556\times10^{13}$ cm⁻². An error of 10% of $n_b$ is then expected near $0.556\times10^{13}/(0.1\times2\times10^{17})$ cm, or 2.8 µm; the full formula gives 2.82 µm.

The sign of the error is not fixed either. The condition $n_H<n_bd$ reads

$$(n_bd)^2+2n_bdN_sr+N_s^2r^2<(n_bd)^2+n_bdN_sr^2 .$$

Cancelling the square and dividing by $N_sr>0$ leaves $2n_bd+N_sr<n_bdr$, or

$$n_bd\,(r-2)>N_sr .$$

For $r\le2$ this cannot hold, and the naive density is never too low. For $r>2$ it holds in thick enough films. With the other parameters unchanged and $\mu_s=450$ cm²/Vs, so that $r=3$, the crossing lies at $d=3\times10^{13}/(2\times10^{17})$ cm $=1500$ nm. At 5000 nm the naive density is $1.78\times10^{17}$ cm⁻³, 11% below the true one. Beyond the crossing, adding the fast surface channel multiplies $\sum N\mu^2$ by a larger factor than $(\sum N\mu)^2$, so $n_H$ falls below the sheet density of the interior alone.

**Why the straight line through $n_H$ also fails**

The fallback is right when $r=1$, for then (2) reduces to $n_H=n_bd+N_s$. For any other ratio the last term in (2) bends the curve. Because $D$ grows at the rate $n_b$ with thickness,

$$\frac{dn_H}{dd}=n_b\left(1-\frac{Q^2}{D^2}\right)<n_b .$$

Every chord between two films is therefore flatter than $n_b$. A least-squares slope is an average of chord slopes with positive weights, so it too is low. The unweighted line through the five points has slope $1.77\times10^{17}$ cm⁻³, 12% below $n_b$, and intercept $0.74\times10^{13}$ cm⁻², 26% below $N_s$. Using thicker films cures the slope but not the intercept, which tends to $N_sr(2-r)=0.56\times10^{13}$ cm⁻². For $r>2$ that limit is negative, which no surface density can be.

The slope can even change sign. The derivative vanishes at $D=|Q|$. For $r<1$ this means $n_bd=Q-N_sr^2=N_sr(1-2r)$, a positive thickness if $r<1/2$. There $n_H=4Q=4r(1-r)N_s$. For $r>1$ the condition would need $n_bd=-N_sr$, so no minimum occurs. In the example the minimum is $8.89\times10^{12}$ cm⁻² at 55.6 nm, below the surface density alone. In thinner films than this, adding interior electrons lowers the Hall density. At $d\to0$, where $D=N_sr^2$, the factor in the derivative is $1-(1-r)^2/r^2=-3$: each added interior electron reduces $n_H$ by three. The nearly equal values at 50 and 100 nm lie on either side of this minimum and do not show that the interior is empty.

**A thickness analysis that works**

The sums in (1) are linear in thickness even though their quotient is not. Both can be formed from measured quantities:

$$A=\frac Ge=n_b\mu_b\,d+N_s\mu_s,\qquad
C=A\mu_H=n_b\mu_b^2\,d+N_s\mu_s^2 .$$

Write $A=a_1d+a_0$ and $C=c_1d+c_0$. The slopes contain only the interior and the intercepts only the surface. Dividing out the mobilities gives

$$n_b=\frac{a_1^2}{c_1},\quad \mu_b=\frac{c_1}{a_1},\quad
N_s=\frac{a_0^2}{c_0},\quad \mu_s=\frac{c_0}{a_0}.$$

Two films suffice for the arithmetic. The 100 nm film has $G=128.2$ µS and $\mu_H=87.5$ cm²/Vs, hence $A=8.00\times10^{14}$ and $C=7.00\times10^{16}$ in the units above. The 800 nm film has $A=29.0\times10^{14}$ and $C=38.5\times10^{16}$. The thickness difference is $7\times10^{-5}$ cm, so

$$a_1=\frac{21.0\times10^{14}}{7\times10^{-5}}=3.0\times10^{19},\qquad
c_1=\frac{31.5\times10^{16}}{7\times10^{-5}}=4.5\times10^{21},$$

in 1/(cm V s) and cm/(V s)². Extrapolating from 100 nm to zero thickness,

$$a_0=8.0\times10^{14}-3.0\times10^{14}=5.0\times10^{14},$$

$$c_0=7.0\times10^{16}-4.5\times10^{16}=2.5\times10^{16}.$$

The results are $n_b=2.0\times10^{17}$ cm⁻³, $\mu_b=150$ cm²/Vs, $N_s=1.0\times10^{13}$ cm⁻² and $\mu_s=50$ cm²/Vs, the values put in.

Two films cannot reveal a failure of the assumptions, since two points fit any line. With five films and independent 1% random errors in each $G$ and $n_H$, fits weighted for relative error scatter by 1.0% in $n_b$ and in $\mu_b$, 2.7% in $N_s$ and 3.5% in $\mu_s$.

Varying the magnetic field is no substitute here. At 1 T the larger $\mu B$ is only 0.015. With one relaxation time per layer, $n_H$ changes by at most 0.003% between 0.01 and 1 T; a spread of relaxation times within the interior can raise this to the order of 0.1%, still small against 1% errors.

**What the intercept means for a real profile**

An accumulation layer has no sharp lower boundary. For a density $n(z)$ and mobility $\mu(z)$ that settle to their interior values with depth, adding and subtracting the interior product gives

$$A=\int_0^d n\mu\,dz=n_b\mu_bd+\int_0^d(n\mu-n_b\mu_b)\,dz .$$

If the film is much thicker than the screening length, the last integral no longer depends on $d$ and becomes the intercept $a_0$. The same step with $\mu^2$ in place of $\mu$ gives $c_0$. The slopes keep their meaning, but $a_0^2/c_0$ is now only an effective surface density. Interior electrons slowed near the surface enter both intercepts with a negative sign, so the ratio can lie above the excess charge as well as below it, and it loses its meaning once those terms rival $N_s\mu_s^2$ in $c_0$.

To size the difference I solved Poisson's equation with Fermi–Dirac statistics for the example, with effective mass $0.2\,m_e$ and relative permittivity 9. The surface field is 2.0 MV/cm and the band bending 0.39 eV. Ninety percent of the excess electrons lie within 4.3 nm, and the interior Debye length is 8.0 nm, so even the 50 nm film is thick enough. If the mobility changes from 50 to 150 cm²/Vs at 10 nm depth, the recovered surface values are $0.98\times10^{13}$ cm⁻² and 51 cm²/Vs. If it changes at 5 nm, they are $0.83\times10^{13}$ cm⁻² and 68 cm²/Vs, because the electrons beyond the step count ninefold in $C$. In both cases the interior values come back unchanged to the digits given.

This profile is semiclassical, so its band bending, its depths and the surface values recovered from it are estimates. A triangular well with half the surface field has its lowest level 0.29 eV above the well bottom, about eleven times $k_BT$, and a mean electron depth of 1.9 nm. Confinement thus reshapes the profile on the scale of the layer itself. It also deepens the well: the semiclassical Fermi level lies 0.325 eV above the band edge at the surface, only about 0.03 eV above that level, whereas $10^{13}$ cm⁻² in one subband needs about 0.12 eV. The true band bending is therefore larger than 0.39 eV. The separation into slope and intercept does not rest on that shape, provided the shape is the same in all films.

**Conditions and the real case**

The largest correction found to the interior values concerns the Hall factor. Electrons of different energy have different relaxation times and act as parallel conductors, so (1) applies to them as well. A uniform interior alone then gives $n_H=n_bd/r_H$, with $r_H=\langle\mu^2\rangle/\langle\mu\rangle^2\ge1$. These are not plain averages over electrons. A field along $x$ shifts the occupation $f$ at energy $\varepsilon$ above the band edge in proportion to $\tau v_x(-\partial f/\partial\varepsilon)$, and the current carries another factor $v_x$. In a parabolic band the density of states grows as $\varepsilon^{1/2}$ and the mean of $v_x^2$ as $\varepsilon$, so the averages carry the weight $\varepsilon^{3/2}(-\partial f/\partial\varepsilon)$. In the thickness analysis $c_1$ acquires the factor $r_H$ while $a_1$ does not, so one recovers $n_b/r_H$ and $r_H\mu_b$. For this interior $r_H$ is 1.17 if acoustic phonons alone scatter (taking $\tau\propto\varepsilon^{-1/2}$), and 1.91 for the power law $\tau\propto\varepsilon^{3/2}$ of ionized impurities with the energy dependence of screening left out. In the second case the density comes out as $1.05\times10^{17}$ cm⁻³, nearly a factor of two low. This is a ceiling: screening over the interior Debye length lowers the factor to about 1.6, and impurities at $2\times10^{17}$ cm⁻³ alone would allow a mobility of thousands of cm²/Vs, so they set the value 150 only in a strongly compensated film. Thickness variation cannot remove this. The surface layer has a Hall factor of its own, which enters $c_0$ and divides the recovered $N_s$ in the same way.

Other effects enter through the intercepts and are smaller for the parameters of this example:

- **Surface scattering.** Reducing the interior mobility to $\mu_b/(1+3\ell/8d)$, with mean free path $\ell=4.5$ nm, raises the recovered $N_s$ by 4%. The coefficient 3/8 belongs to a degenerate gas, so this gives only the order of the effect.
- **Thickness error.** If every thickness is read 5 nm too large, the slopes stay the same and $N_s$ comes out 3% high. A dead layer of 5 nm counted as film acts identically. An offset $\delta$ removes $n_b\delta\mu_b$ from $a_0$ and $n_b\delta\mu_b^2$ from $c_0$, so the error grows quickly with the interior density: at $n_b=10^{18}$ cm⁻³ the intercepts are $4.25\times10^{14}$ and $1.375\times10^{16}$ and $N_s$ is 31% high, and $c_0$ vanishes at $n_b\delta=N_sr^2$, near $2.2\times10^{18}$ cm⁻³. The surface values can be trusted only while $n_b\delta\ll N_sr^2$.
- **A second conducting face.** A layer of $3\times10^{12}$ cm⁻² and 100 cm²/Vs at the substrate adds to the same intercepts. The analysis returns $1.16\times10^{13}$ cm⁻², 10% below the total of both faces, and cannot tell them apart.

The parameters are round values in the rough regime of unintentionally doped In₂O₃, whose surfaces can accumulate electrons at around $10^{13}$ cm⁻². The chosen interior, with few electrons and high mobility, resembles a good crystalline film. Deliberately doped transparent electrodes lie far from it: at $n_b=10^{20}$ cm⁻³ and 100 nm, with the other parameters held fixed, the leading term of (2) puts the error of $n_H/d$ at only 0.6%. Real films can also break the assumption of an interior independent of thickness, since defects near the substrate can lower the mobility there. A fully dead 5 nm layer costs 3% in $N_s$ at $n_b=2\times10^{17}$ cm⁻³ and far more in a denser interior; a mobility that drifts through the whole thickness range can cost more, and may show as curvature in $A$ or $C$.

Straight lines are necessary for the analysis but do not prove where the extra electrons sit. Suppose the interior density really did vary as $n_b=n_0+q/d$ at fixed mobility. Then $n_bd=n_0d+q$, and the sheet $q$ is indistinguishable from a layer of mobility $\mu_b$ at either face. Locating it needs another experiment, such as altering the front surface of a given film: if the interior and the back face stay as they were, the changes in $A$ and $C$ belong to the front layer.

**Recommendation**

The claim of extra donors in thin films should be withdrawn unless other evidence supports it. A constant interior density together with a conducting surface layer reproduces all five measurements, so they do not require a density that changes with thickness. The authors should plot $A$ and $C$ against thickness, report slopes and intercepts separately, and state the Hall factor they assume. The values behind these comments are in the numerical output below.

## Values computed for the example and the checks

```
Input: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
T 300 K, m*/m_e 0.2, eps_r 9.0, B 0.5 T
A in 1e14 /(V s), C in 1e16 cm2/(V s)^2
d nm | G uS | n_H 1e12 cm^-2 | mu_H cm2/Vs | n_H/d 1e17 cm^-3 | over n_b | A | C
50 | 104.1 | 8.89 | 73.1 | 17.79 | 8.89 | 6.50 | 4.75
100 | 128.2 | 9.14 | 87.5 | 9.14 | 4.57 | 8.00 | 7.00
200 | 176.2 | 10.52 | 104.5 | 5.26 | 2.63 | 11.00 | 11.50
400 | 272.4 | 14.10 | 120.6 | 3.52 | 1.76 | 17.00 | 20.50
800 | 464.6 | 21.84 | 132.8 | 2.73 | 1.37 | 29.00 | 38.50
A line: slope 3.000e19 /(cm V s), cut 5.000e14 /(V s)
C line: slope 4.500e21 cm/(V s)^2, cut 2.500e16 cm2/(V s)^2
Separated, five films: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Separated, 100 and 800 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Straight line through n_H: slope 1.769e17 cm^-3, cut 0.741e13 cm^-2
Thick-film cut of n_H: 0.556e13 cm^-2
Minimum n_H: 8.89e12 cm^-2 at 55.6 nm
Thickness where n_H/d is 10% too high: 2.82 um
Surface mobility 450 cm2/Vs: n_H/d < n_b above 1500 nm; at 5000 nm 1.78e17 cm^-3
100 nm bulk: cross-section mu_H 87.50 cm2/Vs
Circulating / longitudinal current: 1.17e-03
Surface field 2.01 MV/cm, band bending 0.386 eV
Depth of 90% of excess 4.32 nm, Debye length 8.02 nm
Fermi level minus band edge: interior -0.062 eV, surface 0.325 eV
Triangular-well ground level 0.291 eV, mean depth 1.93 nm, kT 0.0259 eV
Profile, mobility step at 5 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 0.834e13 cm^-2, mu_s 68.3 cm2/Vs
Profile, mobility step at 10 nm: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 0.983e13 cm^-2, mu_s 51.3 cm2/Vs
Hall factor interior: acoustic phonon 1.172, ionized impurity 1.908
With ionized-impurity Hall factor: n_b 1.048e17 cm^-3, mu_b 286.2, N_s 1.000e13 cm^-2, mu_s 50.0 cm2/Vs
Largest change of n_H, 0.01 to 1 T: 0.0031 %
Interior mean free path 4.45 nm
With thin-film surface scattering: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.040e13 cm^-2, mu_s 47.6 cm2/Vs
Thickness read 5 nm too large: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.034e13 cm^-2, mu_s 46.9 cm2/Vs
Back layer: 3e12 cm^-2, 100 cm2/Vs
With back layer: n_b 2.000e17 cm^-3, mu_b 150.0, N_s 1.164e13 cm^-2, mu_s 68.7 cm2/Vs
Spread from 1% noise in G and n_H (%): n_b 1.0, mu_b 1.0, N_s 2.7, mu_s 3.5
```
